**Full, partial and no contact between two wavy elastic half-spaces**

For an undeformed gap h(1 + cos(2πx/L)), full contact has lower energy than separation when the work of adhesion W exceeds Wc = πE\*h²/(4L). Here h is the gap amplitude, L the wavelength, and 1/E\* the sum of (1−ν²)/E over both bodies, with E Young's modulus and ν Poisson's ratio. Unlike bodies are taken to slip freely along the interface; if they cannot slip, the energy cost of full contact can be higher. The program asserts the half-space stiffness and Wc against a numerical minimisation of elastic energy through the depth, for like and unlike bodies. It also compares the partial-contact energy and traction with a separate variational calculation of the open troughs, and asserts that the surfaces do not overlap. Among states with one equal contact strip per crest, full contact is lowest only above about 1.50 Wc, and it is reached without a barrier above about 2.04 Wc; the variational grid gives 1.5008 and 2.0388. For the silicon example, with rough input values, Wc is 78.5 mJ/m² and W/Wc is 1.27. Full contact then beats separation but lies above a partial contact that covers 44% of the area. The output also sizes crystal anisotropy, wafer thickness, fine roughness, adhesion range, heating and air pressure.

## Numerical verification

```python
"""
RESULT UNDER TEST
Two elastic half-spaces with undeformed gap h*(1 + cos(2 pi x/L)) have
lower energy in full contact than apart when
    W > Wc = pi*Estar*h**2/(4 L).
h: gap amplitude (peak-to-valley gap is 2h); L: wavelength;
W: work of adhesion per area; 1/Estar = sum of (1-nu**2)/E of both bodies.
Unlike bodies are taken to slip freely along the interface.
Partial contact: strips of half-width a at the crests, psi = pi*a/L.
Its energy per area at zero mean load is Wc*sin(psi)**4 - 2*W*psi/pi.
Full contact is compared with this state as well as with separation.
All internal quantities are in SI units; moduli may be scaled in tests.
"""
import numpy as np
from numpy.polynomial import legendre
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import jv

pi = np.pi


def plane_modulus(cxx, cxz, czz, cshear, depth=30.0, size=50):
    """Effective E/(1-nu^2) by minimising elastic energy through the depth.

    Displacements are U(s) sin(kx), V(s) cos(kx), with s = k*z and V(0)=1.
    The other face and the shear traction are free. depth means k*thickness.
    The minimum energy per area is modulus*k*(surface amplitude)^2/8.
    """
    nodes, weights = legendre.leggauss(size + 5)
    value = legendre.legvander(nodes, size - 1)
    slope = np.column_stack([
        legendre.legval(nodes, legendre.legder(np.eye(size)[j]))
        for j in range(size)]) * 2 / depth
    zero = np.zeros_like(value)
    strain_x = np.hstack([value, zero])
    strain_z = np.hstack([zero, slope])
    shear = np.hstack([slope, -value])
    weight = (weights * depth / 2)[:, None]
    cross = strain_x.T @ (weight * strain_z)
    energy = 0.25 * (cxx * strain_x.T @ (weight * strain_x)
                     + cxz * (cross + cross.T)
                     + czz * strain_z.T @ (weight * strain_z)
                     + cshear * shear.T @ (weight * shear))
    surface = np.concatenate([np.zeros(size), (-1.0) ** np.arange(size)])
    return 8 / (surface @ np.linalg.solve(energy, surface))


def isotropic_constants(young, poisson):
    factor = young / ((1 + poisson) * (1 - 2 * poisson))
    normal = factor * (1 - poisson)
    return normal, factor * poisson, normal, young / (2 * (1 + poisson))


def contact_modulus(young1, poisson1, young2, poisson2):
    return 1 / ((1 - poisson1**2) / young1 + (1 - poisson2**2) / young2)


def critical_work(estar, amplitude, wavelength):
    return pi * estar * amplitude**2 / (4 * wavelength)


def opening_solution(psi, modes=14, harmonics=4000):
    """Variational solution for open troughs, independent of closed formulas.

    The gap is expanded in sin((2j+1)*phi), angle from trough = gamma*cos(phi).
    Returns energy/Wc, gap coefficients/h and tension harmonics/pstar.
    """
    gamma = pi - 2 * psi
    n = np.arange(1, harmonics + 1)
    basis = np.column_stack([
        (2*j + 1) * (-1)**j * jv(2*j + 1, n * gamma) / n
        for j in range(modes)])
    target = np.zeros(harmonics)
    target[0] = 1
    root = np.sqrt(n)
    coefficients = np.linalg.lstsq(root[:, None] * basis,
                                   root * target, rcond=None)[0]
    closure = target - basis @ coefficients
    return np.sum(n * closure**2), coefficients, n * closure


def tension_harmonic(psi, n):
    """Cosine coefficient of the closed traction, obtained by quadrature."""
    gamma = pi - 2 * psi

    def integrand(t):
        theta = gamma + t*t
        difference = 2 * np.sin((theta+gamma)/2) * np.sin(t*t/2)
        traction = (np.sqrt(2) * np.sin(theta/2)
                    * (np.cos(theta) + np.cos(psi)**2) / np.sqrt(difference))
        return traction * np.cos(n*theta) * 2*t

    return 2/pi * quad(integrand, 0, np.sqrt(2*psi), epsabs=1e-10)[0]


# Half-space response and full-contact energy, for like and unlike bodies.
for pair in [((150e9, 0.20), (150e9, 0.20)),
             ((70e9, 0.35), (210e9, 0.10))]:
    numerical = []
    for young, poisson in pair:
        modulus = plane_modulus(*isotropic_constants(young, poisson))
        assert np.isclose(modulus, young/(1-poisson**2), rtol=1e-7)
        numerical.append(modulus)
    test_h, test_L = 20e-9, 100e-6
    test_k = 2*pi/test_L
    best = minimize_scalar(
        lambda share: numerical[0]*share**2 + numerical[1]*(1-share)**2,
        bounds=(0, 1), method="bounded", options={"xatol": 1e-10})
    direct_energy = best.fun * test_k * test_h**2 / 8
    formula = critical_work(contact_modulus(*pair[0], *pair[1]),
                            test_h, test_L)
    assert np.isclose(direct_energy, formula, rtol=1e-7)

# Energies of two ripples add: average traction times closure in real space.
x = np.arange(4096) / 4096
ripples = [(1.0, 1), (0.3, 7)]
closure = sum(A*np.cos(2*pi*n*x) for A, n in ripples)
traction = sum(pi*n*A*np.cos(2*pi*n*x) for A, n in ripples)
assert np.isclose(np.mean(traction*closure)/2,
                  sum(critical_work(1.0, A, 1/n) for A, n in ripples))

# Partial-contact energy, traction and absence of overlap.
phi = np.linspace(0.01, pi/2, 200)
for psi in [0.35, 0.7, 1.05, 1.35]:
    energy, coefficients, harmonics = opening_solution(psi)
    assert abs(energy - np.sin(psi)**4) < 1e-3
    assert abs(tension_harmonic(psi, 0)) < 1e-7
    for n in range(1, 6):
        assert abs(tension_harmonic(psi, n) - harmonics[n-1]) < 2e-3
    gap = sum(c*np.sin((2*j+1)*phi) for j, c in enumerate(coefficients))
    assert np.min(gap) > 0

# Thresholds from formulas and from the independent energy curve.
lowest = minimize_scalar(
    lambda p: -(1-np.sin(p)**4)/(1-2*p/pi),
    bounds=(0.1, 1.5), method="bounded", options={"xatol": 1e-10})
ratio_lowest = -lowest.fun
ratio_barrierless = 3*np.sqrt(3)*pi/8
psi_grid = np.linspace(0.3, 1.45, 47)
energy_grid = np.array([opening_solution(p)[0] for p in psi_grid])
numerical_lowest = np.max((1-energy_grid)/(1-2*psi_grid/pi))
numerical_barrierless = np.max(
    pi/2*np.gradient(energy_grid, psi_grid)[1:-1])
assert abs(numerical_lowest - ratio_lowest) < 4e-3
assert abs(numerical_barrierless - ratio_barrierless) < 1e-2

# Silicon direct bonding: all material and geometry inputs are rough values.
young, poisson = 150e9, 0.20
adhesion, wavelength, amplitude = 0.100, 200e-6, 16e-9
thickness = 725e-6
estar = contact_modulus(young, poisson, young, poisson)
work_c = critical_work(estar, amplitude, wavelength)
ratio = adhesion / work_c
pstar = pi*estar*amplitude/wavelength
h_separation = np.sqrt(4*wavelength*adhesion/(pi*estar))
h_lowest = h_separation/np.sqrt(ratio_lowest)
h_barrierless = h_separation/np.sqrt(ratio_barrierless)


def balance(psi):
    return 2*pi*np.sin(psi)**3*np.cos(psi) - ratio


def total_energy(psi):
    return work_c*np.sin(psi)**4 - 2*adhesion*psi/pi


psi_partial = brentq(balance, 1e-6, pi/3)
psi_barrier = brentq(balance, pi/3, pi/2-1e-9)
u_partial = total_energy(psi_partial)
u_barrier = total_energy(psi_barrier)
u_full = work_c - adhesion
assert u_partial < u_full < 0 < u_barrier - u_partial
direct_curve = work_c*energy_grid - 2*adhesion*psi_grid/pi
assert abs(np.min(direct_curve) - u_partial) < 2e-3*adhesion
_, opening, _ = opening_solution(psi_partial)
trough_gap = amplitude*sum(c*(-1)**j for j, c in enumerate(opening))
assert 0 < trough_gap < 2*amplitude

# Neglected effects, again with rough inputs.
c11, c12, c44 = 166e9, 64e9, 80e9
modulus_100 = plane_modulus(c11, c12, c11, c44)
modulus_110 = plane_modulus((c11+c12+2*c44)/2, c12, c11, c44)
iso = isotropic_constants(young, poisson)
half_space = plane_modulus(*iso)
finite = plane_modulus(*iso, depth=2*pi*thickness/wavelength)
long_wave = 2e-3
finite_long = plane_modulus(*iso, depth=2*pi*thickness/long_wave)
adhesion_range = 1e-9
strength = adhesion/adhesion_range
edge_zone = estar*adhesion/strength**2
fine_h, fine_L = 0.15e-9, 100e-9
fine_cost = critical_work(estar, fine_h, fine_L)
softening, heating = 60e-6, 300.0
air_work = constants.atm*amplitude

print("INPUTS (rough silicon bonding values)")
print(f"Young modulus: {young/1e9:.0f} GPa")
print(f"Poisson ratio: {poisson:.2f}")
print(f"work of adhesion W: {adhesion*1e3:.0f} mJ/m2")
print(f"wavelength L: {wavelength*1e6:.0f} um")
print(f"gap amplitude h: {amplitude*1e9:.0f} nm")
print(f"wafer thickness: {thickness*1e6:.0f} um")
print("FULL CONTACT")
print(f"contact modulus Estar: {estar/1e9:.3f} GPa")
print(f"critical work Wc: {work_c*1e3:.2f} mJ/m2")
print(f"Wc converted: {work_c/constants.e*1e-18:.3f} eV/nm2")
print(f"W/Wc: {ratio:.3f}")
print(f"tension amplitude pstar: {pstar/1e6:.2f} MPa")
print(f"energy, full contact: {u_full*1e3:.2f} mJ/m2")
print("THRESHOLDS")
print(f"W/Wc, full contact lowest: {ratio_lowest:.4f}")
print(f"same, variational grid: {numerical_lowest:.4f}")
print(f"W/Wc, no barrier: {ratio_barrierless:.4f}")
print(f"same, variational grid: {numerical_barrierless:.4f}")
print(f"max h, full beats separation: {h_separation*1e9:.2f} nm")
print(f"max h, full contact lowest: {h_lowest*1e9:.2f} nm")
print(f"max h, no barrier: {h_barrierless*1e9:.2f} nm")
print("PARTIAL CONTACT")
print(f"psi at minimum: {psi_partial:.4f} rad")
print(f"contact fraction at minimum: {2*psi_partial/pi:.4f}")
print(f"energy at minimum: {u_partial*1e3:.2f} mJ/m2")
print(f"remaining trough gap: {trough_gap*1e9:.2f} nm")
print(f"psi at barrier: {psi_barrier:.4f} rad")
print(f"contact fraction at barrier: {2*psi_barrier/pi:.4f}")
print(f"energy at barrier: {u_barrier*1e3:.2f} mJ/m2")
print(f"barrier from minimum: {(u_barrier-u_partial)*1e3:.2f} mJ/m2")
print("NEGLECTED EFFECTS (rough inputs)")
print(f"cubic C11, C12, C44: {c11/1e9:.0f}, {c12/1e9:.0f}, {c44/1e9:.0f} GPa")
print(f"Wc change, ripple on [100]: {100*(modulus_100/half_space-1):.2f} %")
print(f"Wc change, ripple on [110]: {100*(modulus_110/half_space-1):.2f} %")
print(f"Wc change, finite wafer: {100*(finite/half_space-1):.4f} %")
print(f"same at L = {long_wave*1e3:.0f} mm: {100*(finite_long/half_space-1):.1f} %")
print(f"largest gap slope, main ripple only: {2*pi*amplitude/wavelength:.2e}")
print(f"adhesion range: {adhesion_range*1e9:.1f} nm")
print(f"adhesive strength W/range: {strength/1e6:.0f} MPa")
print(f"edge zone length scale: {edge_zone*1e6:.2f} um")
print(f"fine ripple amplitude: {fine_h*1e9:.2f} nm")
print(f"fine ripple wavelength: {fine_L*1e9:.0f} nm")
print(f"fine ripple energy cost: {fine_cost*1e3:.2f} mJ/m2")
print(f"W/Wc after fine ripple: {(adhesion-fine_cost)/work_c:.3f}")
print(f"modulus softening: {softening*1e6:.0f} ppm/K")
print(f"Wc drop on heating by {heating:.0f} K: {100*softening*heating:.1f} %")
print(f"air pressure times h: {air_work*1e3:.2f} mJ/m2")
print("no test failed")
```

Running it gives:

```
INPUTS (rough silicon bonding values)
Young modulus: 150 GPa
Poisson ratio: 0.20
work of adhesion W: 100 mJ/m2
wavelength L: 200 um
gap amplitude h: 16 nm
wafer thickness: 725 um
FULL CONTACT
contact modulus Estar: 78.125 GPa
critical work Wc: 78.54 mJ/m2
Wc converted: 0.490 eV/nm2
W/Wc: 1.273
tension amplitude pstar: 19.63 MPa
energy, full contact: -21.46 mJ/m2
THRESHOLDS
W/Wc, full contact lowest: 1.5010
same, variational grid: 1.5008
W/Wc, no barrier: 2.0405
same, variational grid: 2.0388
max h, full beats separation: 18.05 nm
max h, full contact lowest: 14.74 nm
max h, no barrier: 12.64 nm
PARTIAL CONTACT
psi at minimum: 0.6967 rad
contact fraction at minimum: 0.4435
energy at minimum: -31.04 mJ/m2
remaining trough gap: 24.54 nm
psi at barrier: 1.3510 rad
contact fraction at barrier: 0.8601
energy at barrier: -14.76 mJ/m2
barrier from minimum: 16.28 mJ/m2
NEGLECTED EFFECTS (rough inputs)
cubic C11, C12, C44: 166, 64, 80 GPa
Wc change, ripple on [100]: 4.52 %
Wc change, ripple on [110]: 7.13 %
Wc change, finite wafer: 0.0000 %
same at L = 2 mm: -30.5 %
largest gap slope, main ripple only: 5.03e-04
adhesion range: 1.0 nm
adhesive strength W/range: 100 MPa
edge zone length scale: 0.78 um
fine ripple amplitude: 0.15 nm
fine ripple wavelength: 100 nm
fine ripple energy cost: 13.81 mJ/m2
W/Wc after fine ripple: 1.097
modulus softening: 60 ppm/K
Wc drop on heating by 300 K: 1.8 %
air pressure times h: 1.62 mJ/m2
no test failed
```
